# Why zero-point motion gives strontium titanate a large bias-induced Pockels response

**Question.** Cooling softens the polar lattice vibration of strontium titanate as if the crystal were about to become ferroelectric, yet an unstrained crystal is still paraelectric at 4 K. How does zero-point motion prevent the transition, why is the permittivity left so large, and what does that do for the Pockels coefficient of a biased film?

**Answer.** The mechanism lies in how a quartic restoring force acts on an ion that is never at rest. Take one polar coordinate \(x\) per cell of volume \(v\), with mass \(m\), effective charge \(q\) and site potential \(\kappa x^2/2+\gamma x^4/4\), where \(\gamma>0\). The neighbours act through a mean field, which adds a force \(J\langle x\rangle\) that favours a common displacement. In equilibrium the average force vanishes:
\[
\kappa\langle x\rangle+\gamma\langle x^3\rangle=J\langle x\rangle+qE .
\]
Write \(x=X+u\) with \(\langle u\rangle=0\). Then \(\langle x^3\rangle=X^3+3X\langle u^2\rangle+\langle u^3\rangle\). For weak anharmonicity the fluctuations are Gaussian to leading order, so \(\langle u^3\rangle\) is dropped, and
\[
\left(\kappa-J+3\gamma\langle u^2\rangle\right)X+\gamma X^3=qE .
\]
If \(J>\kappa\), a lattice of ions at rest is unstable and polarises. Fluctuations add the positive stiffness \(3\gamma\langle u^2\rangle\), because an ion spread over a range of positions feels the steep outer parts of its potential. It does not matter whether the spread is thermal or quantum.

**From fluctuations to the Barrett formula**

Barrett's approximation gives the fluctuations one fixed frequency \(\omega_1\). In this site model \(\omega_1=\sqrt{\kappa/m}\) to leading order. Half the energy of a harmonic oscillator is potential energy, so
\[
m\omega_1^2\langle u^2\rangle=\hbar\omega_1\left(\frac12+\frac{1}{e^{\hbar\omega_1/kT}-1}\right)=\frac{\hbar\omega_1}{2}\coth\frac{\hbar\omega_1}{2kT}.
\]
With \(kT_1=\hbar\omega_1\) this reads \(\langle u^2\rangle=kT_Q/(m\omega_1^2)\), where
\[
T_Q=\frac{T_1}{2}\coth\frac{T_1}{2T}=\frac{T_1}{2}+\frac{T_1}{e^{T_1/T}-1}.
\]
\(T_Q\) is the temperature at which a classical oscillator would fluctuate as much as the quantum one does at \(T\). The first term is zero-point motion and the second is thermal motion. The stiffness becomes
\[
\kappa-J+\frac{3\gamma k}{m\omega_1^2}T_Q=\frac{3\gamma k}{m\omega_1^2}\,(T_Q-T_0),\qquad T_0=\frac{(J-\kappa)\,m\omega_1^2}{3\gamma k}.
\]
The polarisation is \(P=qX/v\). Putting \(X=vP/q\) into the force balance and dividing by \(q\) gives
\[
E=\alpha P+\beta P^3,\qquad \alpha=\frac{3\gamma kv}{q^2m\omega_1^2}(T_Q-T_0),\qquad \beta=\frac{\gamma v^3}{q^4}.
\]
At small field \(P/E=1/\alpha=\varepsilon_0(\varepsilon-1)\). Since \(\varepsilon\gg1\), the 1 is dropped, and the Barrett formula follows:
\[
\varepsilon=\frac{1}{\varepsilon_0\alpha}=\frac{C}{T_Q-T_0},\qquad C=\frac{q^2m\omega_1^2}{3\gamma k v\,\varepsilon_0}.
\]
For \(T\gg T_1\), \(\coth z\approx1/z\) gives \(T_Q\approx T\). This is the Curie–Weiss law, and, to leading order in \(\gamma\), \(T_0\) is the temperature at which the lattice would order if it were classical. For \(T\to0\), \(T_Q\) stops falling at \(T_1/2\). Within this model the crystal therefore stays paraelectric down to zero temperature if
\[
\frac{T_1}{2}>T_0 .
\]

**The numbers at 4 K**

Rough values for strontium titanate are \(C=8.0\times10^4\) K, \(T_1=80\) K and \(T_0=35.5\) K. At 4 K the zero-point part of \(T_Q\) is 40 K and the thermal part is about \(10^{-7}\) K. Hence
\[
\varepsilon(4\ \text{K})=\frac{80\,000}{40-35.5}\approx 1.8\times10^4 .
\]
Without the zero-point term the denominator would be about \(-35.5\) K (or \(-31.5\) K for fully classical ions, where \(T_Q=T\)), and the unpolarised state would be unstable. Within this fit, zero-point motion thus accounts for the stability. In the real crystal the octahedral rotations that set in below about 105 K also stiffen the polar mode. In a commonly used Landau description that treats them explicitly, the crystal without rotations would be ferroelectric at 4 K even with zero-point saturation, so the two effects act together. The size of \(\varepsilon\) has a different origin: the zero-point term exceeds \(T_0\) by a mere 4.5 K, so the restoring force almost cancels. Stronger zero-point motion would make the crystal more stable and less polarisable.

A change of mass in the model shows how close the balance is. \(T_1\) varies as \(m^{-1/2}\), while \(T_0\) does not change because \(m\omega_1^2=\kappa\). Order sets in when the mass grows by the factor \((T_1/2T_0)^2=(40/35.5)^2\approx1.27\). The real isotope effect is stronger than this: replacing all ¹⁶O by ¹⁸O raises the mass by at most a factor 1.125, for which the model stays paraelectric with \(\varepsilon\approx3.6\times10^4\), yet SrTi¹⁸O₃ becomes ferroelectric near 24 K. The near-cancellation also makes the predicted permittivity sensitive to the fit: a \(T_1\) of 81 K gives 16 000, and 79 K gives 20 000.

**From permittivity to the Pockels coefficient**

The unpolarised crystal has inversion symmetry, so its Pockels coefficient is zero however large \(\varepsilon\) is. What it has is a quadratic effect, \(\Delta(1/n^2)=gP^2\), with \(g\) taken for light polarised along the bias. A bias \(E\) sets up a polarisation \(P\), and a small signal on top of it sees the linear coefficient
\[
r=\frac{d(gP^2)}{dE}=2gP\,\frac{dP}{dE}=\frac{2gP}{\alpha+3\beta P^2}.
\]
The permittivity enters in three different ways as the bias rises.

At low bias \(P\approx E/\alpha\), so
\[
r\approx\frac{2gE}{\alpha^2}=2g(\varepsilon_0\varepsilon)^2E .
\]
One factor of \(\varepsilon\) comes from the polarisation that the bias creates, the other from the response of that polarisation to the signal.

The bias also stiffens the lattice through \(3\beta P^2\), and this limits \(r\). Setting the derivative of \(P/(\alpha+3\beta P^2)\) to zero gives \(\alpha+3\beta P^2-6\beta P^2=0\), so that
\[
P_*=\sqrt{\frac{\alpha}{3\beta}},\qquad E_*=\alpha P_*+\beta P_*^3=\frac43\alpha P_*,\qquad r_*=\frac{2gP_*}{2\alpha}=\frac{g}{\sqrt{3\alpha\beta}} .
\]
With \(g\) and \(\beta\) fixed, the peak height grows as \(\varepsilon^{1/2}\) and the bias needed to reach it falls as \(\varepsilon^{-3/2}\).

At high bias \(\beta P^3\approx E\), and
\[
r\approx\frac{2g}{3\beta P}=\frac{2g}{3\beta^{2/3}E^{1/3}} .
\]
The zero-bias permittivity has dropped out. A huge \(\varepsilon\) is thus an advantage at low and moderate bias.

**A phase shifter at 4 K**

Take \(g=0.10\) m⁴/C² and \(\beta=6.8\times10^9\) J m⁵/C⁴, again rough values, and an electrode gap \(d=5\) µm. In a real crystal \(C\) and \(\beta\) are fitted separately, since the polarisation has three components and the one-coordinate expressions do not fix their values. Read literally, with the cell volume of strontium titanate, these \(C\), \(\beta\) and \(T_1\) give \(\gamma kT_1/\kappa^2\approx0.011\). At that anharmonicity the terms dropped above shift \(1/\varepsilon\) by about 10 per cent at 4 K and 16 per cent at 300 K. They move the mass factor to 1.24 if \(J\) is taken from the formula for \(T_0\), and to 1.30 if \(J\) is set so that the classical lattice orders exactly at \(T_0\). This is not an error bound for the real crystal. In the site model the soft mode obeys \(\omega_0^2/\omega_1^2=3(\gamma kT_1/\kappa^2)(T_Q-T_0)/T_1\), and 0.011 gives only 0.3 meV at 4 K and 2.3 meV at 300 K. The roughly 11 meV of the real mode at 300 K would need about 0.25, where the expansion fails: \(1/\varepsilon\) at 300 K is then about a third of the Barrett value. With these constants the Barrett formula is best read as an empirical fit whose form the site model motivates. From \(\varepsilon\), \(\alpha=6.35\times10^6\) J m/C². Then
\[
P_*=\sqrt{\frac{6.35\times10^6}{3\times6.8\times10^9}}=0.0176\ \text{C/m}^2,
\]
or 1.8 µC/cm². The bias is \(E_*=\tfrac43\alpha P_*=1.5\) kV/cm, which is 0.75 V across the gap, and
\[
r_*=\frac{0.10}{\sqrt{3\times6.35\times10^6\times6.8\times10^9}}=2.8\times10^{-10}\ \text{m/V}=280\ \text{pm/V}.
\]
At this bias \(\alpha+3\beta P_*^2=2\alpha\), so the small-signal permittivity is half its zero-bias value, about 8900.

The table gives \(r\) in pm/V from a numerical solution of the cubic equation for \(P\). The second case is a film whose permittivity is 2000 at zero bias; the third is the crystal at 300 K, where the Barrett formula gives \(\varepsilon=300\). All cases share the same \(g\) and \(\beta\).

| Bias (kV/cm) | 4 K | \(\varepsilon=2000\) | 300 K |
|---|---|---|---|
| 0.10 | 49 | 0.63 | 0.014 |
| 1.5 | 278 | 9.3 | 0.21 |
| 10 | 183 | 55 | 1.4 |
| 100 | 86 | 81 | 13 |

At 0.10 kV/cm the first two columns differ by a factor of 78, close to the squared ratio of permittivities. At 100 kV/cm they nearly agree, as the high-bias limit requires.

To find the drive voltage, differentiate \(1/n^2\): \(-2\,dn/n^3=r\,dE\), so \(|dn|=\tfrac12n^3r\,dE\). With an overlap \(\Gamma\) between light and film, a voltage \(V\) over length \(L\) gives the phase \((2\pi/\lambda)\,\Gamma L\,\tfrac12n^3rV/d\). Setting it to \(\pi\), with \(n=2.3\), \(\lambda=1550\) nm and \(\Gamma=0.5\),
\[
V_\pi L=\frac{\lambda d}{n^3r_*\Gamma}=0.46\ \text{V cm}.
\]
For \(L=1\) cm the full swing of 0.46 V is not small beside the 0.75 V bias. With \(P\) from the cubic equation at both ends of a swing centred on the bias, the phase is \(0.99\pi\), so the linear estimate holds to about 1 per cent. These are low-frequency figures for ideal contacts. The same permittivity loads the electrodes: a film 100 nm thick gives \(\varepsilon_0\varepsilon tL/d\approx16\) pF, or about 200 MHz into 50 Ω. A layer 1 nm thick with permittivity 20 in series at each end of the gap raises the bias to 0.95 V and lowers the effective \(r\) by 15 per cent; layers of 5 nm give 1.7 V and halve it.

**Would a classical crystal be worse?**

Suppose the ions obeyed classical mechanics at 4 K, with \(C\), \(T_0\), \(\beta\) and \(g\) unchanged. Then \(T_Q=4\) K and \(\alpha\) is negative. The crystal is ferroelectric with \(P_s^2=|\alpha|/\beta\), which gives 8.1 µC/cm². The slope of the field is \(-|\alpha|+3\beta P_s^2=2|\alpha|\), so
\[
\varepsilon=\frac{C}{2(T_0-T)}=\frac{80\,000}{2\times31.5}\approx1270,\qquad r=\frac{2gP_s}{2|\alpha|}=\frac{g}{\sqrt{|\alpha|\beta}}\approx180\ \text{pm/V}.
\]
A single domain would thus have a Pockels coefficient of similar size with no bias at all. Zero-point motion is not the one route to a large \(r\). What it provides here is a state close to the transition but without spontaneous polarisation, in which a bias below 1 V, for this 5 µm gap and ideal contacts, sets the coefficient.

**Where the model stops**

The word "unstrained" carries much of the weight. Let a substrate impose an equal in-plane tensile strain \(s\) in both directions. At \(P=0\) the stress is \(\sigma=s/(s_{11}+s_{12})\), and electrostriction adds the energy \(-(Q_{11}+Q_{12})\sigma P^2\) for in-plane polarisation. Comparison with \(\alpha P^2/2\) shows that the stiffness vanishes at
\[
s_c=\frac{\alpha\,(s_{11}+s_{12})}{2(Q_{11}+Q_{12})} .
\]
With rough constants \(s_{11}=3.5\times10^{-12}\) and \(s_{12}=-0.85\times10^{-12}\) Pa⁻¹, \(Q_{11}=0.046\) and \(Q_{12}=-0.0135\) m⁴/C², this is 0.026 per cent. In the same model a compressive strain of 0.031 per cent polarises the film out of plane. Both figures give only the scale. They are smaller than the tetragonal distortion from the octahedral rotations, about 0.04 per cent along each axis at 4 K, and the rotations themselves respond to strain. With one common set of Landau constants that includes them, and the rotation axis normal to the film, the limits are about 0.01 per cent in tension and 0.1 per cent in compression, measured from the stress-free tetragonal state. Even at zero strain, a substrate that resists the electrostrictive deformation raises \(\beta\) by \(2\,Q^{\mathsf T}S^{-1}Q\), where \(Q=(Q_{11},Q_{12})\) and \(S\) is the in-plane compliance matrix. The new value is \(8.0\times10^9\) J m⁵/C⁴, and the peak falls to about 260 pm/V.

The single frequency is the other weak point. The fitted \(kT_1\) is 6.9 meV, well above the soft mode at the zone centre, 1 to 2 meV (scaling \(\omega_0^2\) with \(1/\varepsilon\) from about 11 meV at 300 K gives 1.4 meV). To estimate what is missed, take one soft branch \(\omega^2=\omega_0^2+c^2k^2\) (here \(k\) is the wavenumber) with \(\hbar\omega_0=2\) meV and \(c=6\) km/s. Its thermal polarisation fluctuations are
\[
\langle P^2\rangle_{\text{th}}=\int\!\frac{d^3k}{(2\pi)^3}\,\frac{\hbar\omega_0^2}{\alpha\,\omega}\,\frac{1}{e^{\hbar\omega/k_BT}-1},
\]
and they shift \(\alpha\) by \(3\beta\langle P^2\rangle_{\text{th}}\). Numerical integration gives 0.03 per cent of the 4 K value of \(\alpha\) at 4 K, but 48 per cent at 20 K. The Barrett formula itself has \(1/\varepsilon\) rising by 33 per cent between these temperatures. The estimate holds \(\omega_0\) fixed and is crude. With \(\hbar\omega_0=1.4\) meV it gives 31 per cent at 20 K. For \(\hbar\omega_0\) from 1 to 2 meV and \(c\) from 5 to 8 km/s it ranges from 8 to 82 per cent at 20 K, while staying below 0.2 per cent at 4 K. Thermal excitation of the soft branch is thus negligible on the 4 K plateau. At 20 K it is of the same order as the Barrett rise, and too uncertain to confirm or refute it.

Good crystals of strontium titanate do reach permittivities of order \(10^4\) near 4 K, so the example lies in the right regime. Thin films are often well below that, and the assumption they break first is that of a stress-free, bulk-like layer. A film that has cooled on silicon from a high growth temperature can carry a tensile strain of several tenths of a per cent from the expansion mismatch, far above \(s_c\), unless it relaxes. If the permittivity is instead held at 2000 by a uniform rise of \(\alpha\), or by a layer in series with the field, the same formulas give a peak of 93 pm/V at 40 kV/cm, or 20 V across the gap. Other causes give other peaks at the same permittivity. Dead layers parallel to an in-plane field leave about 11 per cent of the film active and give 31 pm/V at 1.5 kV/cm, while random defect fields give roughly 100 to 200 pm/V depending on their distribution. The crystal is also tetragonal below roughly 105 K, and its domains, left out here, make the response depend on direction and position.

Numbers in the example were calculated in double precision.
